# Second-harmonic power fraction of an ideal graphene frequency doubler: test program

```python
# Result under test: for I = k|V|, V = A sin(theta), the second harmonic carries
# F = 16 / (9 (pi^2 - 8)) of the alternating power in a small resistive load.
# V: gate voltage from the Dirac point; k: slope; A: drive amplitude;
# I0 = k A: peak current; a: slope asymmetry; delta: bias error divided by A.
# The example is graphene under an MgO gate insulator, with rough parameters.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.constants import e, hbar, k as kB, epsilon_0, m_e

pi = np.pi
F = 16 / (9 * (pi**2 - 8))

# Exact symbolic route from the defining integrals
t = sp.symbols("t", real=True)
mean = sp.integrate(sp.sin(t), (t, 0, sp.pi)) / sp.pi
square = sp.integrate(sp.sin(t)**2, (t, 0, sp.pi)) / sp.pi
second = 2 * sp.integrate(sp.sin(t) * sp.cos(2*t), (t, 0, sp.pi)) / sp.pi
exact = (second**2 / 2) / (square - mean**2)
assert sp.simplify(exact - 16 / (9 * (sp.pi**2 - 8))) == 0

# Quadrature of Fourier coefficients, including the absent ones
def coefficient(n, wave):
    def integrand(x):
        return abs(np.sin(x)) * wave(n * x) / pi
    return quad(integrand, 0, pi)[0] + quad(integrand, pi, 2*pi)[0]

for n in range(1, 9):
    expected = -4 / (pi * (n*n - 1)) if n % 2 == 0 else 0.0
    assert abs(coefficient(n, np.cos) - expected) < 1e-10
    assert abs(coefficient(n, np.sin)) < 1e-10
m = np.arange(1, 2001)
harmonic_sum = np.sum(8 / (pi**2 * (4.0*m*m - 1)**2))
assert abs(harmonic_sum - float(square - mean**2)) < 1e-10

# Example inputs in SI
eps_r, thickness = 10.0, 20e-9
width, length, mobility = 5e-6, 5e-6, 0.2
drain, amplitude, frequency = 0.1, 2.0, 1e6
load, contacts = 50.0, 200.0
residual, fermi_velocity, asymmetry = 5e15, 1e6, 0.05
breakdown, barrier, tunnel_mass = 5e8, 3.0, 0.4
cap = epsilon_0 * eps_r / thickness
slope = mobility * cap * width / length * drain
peak = slope * amplitude
N = 2**15
theta = 2 * pi * (np.arange(N) + 0.5) / N

def device_current(n0=0.0, velocity=0.0, series=0.0, asym=0.0,
                   shift=0.0, feed=0.0):
    v = amplitude * np.sin(theta) - shift
    # Gate voltage = insulator drop + Fermi energy / e, solved for sqrt(n)
    qa, qb = e / cap, hbar * velocity * np.sqrt(pi) / e
    root = (-qb + np.sqrt(qb**2 + 4 * qa * abs(v))) / (2 * qa)
    net = np.sign(v) * root**2
    carriers = np.sqrt(net**2 + n0**2) + asym * net
    conductance = e * mobility * carriers * width / length
    current = drain * conductance / (1 + series * conductance)
    return current + feed * np.cos(theta)

def powers(current):
    amps = 2 * abs(np.fft.rfft(current)) / N
    return load * np.var(current), load * amps**2 / 2

def fraction(current):
    total, parts = powers(current)
    return parts[2] / total

ideal = device_current()
p_ac, p_h = powers(ideal)
assert abs(p_h[2] / p_ac - F) < 1e-6
assert abs(p_h[4] / p_ac - F / 25) < 1e-6
assert abs(ideal.max() / peak - 1) < 1e-6
dc_power = load * np.mean(ideal)**2
with_dc = p_h[2] / (p_ac + dc_power)
assert abs(with_dc - 16 / (9 * pi**2)) < 1e-6

# Bias error and unequal slopes, compared with their simple laws
delta = drain / 2 / amplitude
shifted = device_current(shift=drain / 2)
parts = powers(shifted)[1]
shift_ratio = parts[1] / parts[2]
assert abs(shift_ratio / (9 * delta**2) - 1) < 0.01
uneven = device_current(asym=asymmetry)
parts = powers(uneven)[1]
uneven_ratio = parts[1] / parts[2]
assert abs(uneven_ratio / (3 * pi * asymmetry / 4)**2 - 1) < 1e-5
uneven_law = F / (1 + asymmetry**2 / (1 - 8 / pi**2))
assert abs(fraction(uneven) - uneven_law) < 1e-6

# Whole gate displacement current taken as an upper bound on feedthrough
feed = 2 * pi * frequency * cap * width * length * amplitude
cases = {
    "residual carriers": device_current(n0=residual),
    "quantum capacitance": device_current(velocity=fermi_velocity),
    "load resistance": device_current(series=load),
    "load + contacts": device_current(series=load + contacts),
    "slope asymmetry": uneven,
    "half-drain-bias shift": shifted,
    "capacitive feedthrough": device_current(feed=feed),
}
result = {name: fraction(wave) for name, wave in cases.items()}
for name, value in result.items():
    if name in ("residual carriers", "quantum capacitance"):
        assert value > F + 1e-5
    else:
        assert value < F - 1e-5
combined_wave = device_current(residual, fermi_velocity, load + contacts,
                               asymmetry, drain / 2, feed)
combined = fraction(combined_wave)
combined_p2 = powers(combined_wave)[1][2]

# Limits of the insulator, temperature and quasi-static response
field = amplitude / thickness
def decay(x):
    return np.sqrt(2 * tunnel_mass * m_e * e * (barrier - field * x)) / hbar
log_tunnel = -2 * quad(decay, 0, thickness)[0] / np.log(10)

def thermal_density(temp):
    integral = quad(lambda x: x / (np.exp(x) + 1), 0, 60)[0]
    return 4 / pi * (kB * temp / (hbar * fermi_velocity))**2 * integral

drift = mobility * drain / length
transit = length**2 / (mobility * drain)
charging = length**2 * cap / (mobility * e * residual)
n_peak = cap * amplitude / e
fermi = hbar * fermi_velocity * np.sqrt(pi * n_peak) / e

print(f"MgO relative permittivity (rough): {eps_r:.0f}")
print(f"MgO thickness: {thickness*1e9:.0f} nm")
print(f"channel width, length: {width*1e6:.0f}, {length*1e6:.0f} um")
print(f"mobility (rough): {mobility*1e4:.0f} cm2/Vs")
print(f"drain bias: {drain:.2f} V; drive amplitude: {amplitude:.1f} V")
print(f"drive frequency: {frequency/1e6:.1f} MHz")
print(f"load, contact resistance: {load:.0f}, {contacts:.0f} ohm")
print(f"gate capacitance: {cap*100:.4f} uF/cm2")
print(f"current slope k: {slope*1e6:.2f} uA/V")
print(f"peak current I0: {peak*1e6:.1f} uA")
print(f"dc current: {np.mean(ideal)*1e6:.1f} uA")
print(f"2nd harmonic amplitude: {np.sqrt(2*p_h[2]/load)*1e6:.2f} uA")
print(f"4th harmonic amplitude: {np.sqrt(2*p_h[4]/load)*1e6:.2f} uA")
print(f"dc load power: {dc_power*1e9:.1f} nW")
print(f"alternating load power: {p_ac*1e9:.2f} nW")
print(f"2nd harmonic power: {p_h[2]*1e9:.2f} nW")
print(f"mean square / I0^2, ac part: {float(square-mean**2):.6f}")
print(f"2nd harmonic power / (load I0^2): {float(second**2/2):.6f}")
print(f"ideal fraction, formula: {100*F:.3f} %")
print(f"ideal fraction, sampled waveform: {100*p_h[2]/p_ac:.3f} %")
print(f"4th harmonic fraction: {100*p_h[4]/p_ac:.3f} %")
print(f"6th and higher fraction: {100*(1-F*26/25):.3f} %")
print(f"2nd harmonic fraction if dc is counted: {100*with_dc:.2f} %")
print(f"residual carriers (rough): {residual/1e4:.1e} cm^-2")
print(f"peak gate-induced carriers: {n_peak/1e4:.2e} cm^-2")
print(f"Fermi energy at that density: {fermi:.3f} eV")
print(f"slope asymmetry a (rough): {asymmetry:.2f}")
print(f"bias error delta: {delta:.3f}")
print(f"P1/P2 from bias error: {100*shift_ratio:.3f} %")
print(f"P1/P2 from asymmetry: {100*uneven_ratio:.3f} %")
print(f"gate displacement current amplitude: {feed*1e6:.2f} uA")
for name, value in result.items():
    print(f"fraction with {name}: {100*value:.3f} %")
print(f"fraction with all these effects: {100*combined:.2f} %")
print(f"2nd harmonic power with all effects: {combined_p2*1e9:.1f} nW")
print(f"peak insulator field: {field/1e8:.2f} MV/cm")
print(f"breakdown field (rough): {breakdown/1e8:.0f} MV/cm")
print(f"tunnel barrier (rough): {barrier:.1f} eV")
print(f"tunnel mass (rough): {tunnel_mass:.1f} electron masses")
print(f"log10 of tunnelling probability: {log_tunnel:.0f}")
for temp in (300, 400):
    density = thermal_density(temp) / 1e4
    print(f"thermal electrons + holes at {temp} K: {density:.2e} cm^-2")
print(f"mean drift velocity: {drift*100:.1e} cm/s")
print(f"Fermi velocity (rough): {fermi_velocity*100:.1e} cm/s")
print(f"transit time: {transit*1e9:.2f} ns")
print(f"channel charging time at neutrality: {charging*1e9:.2f} ns")
print(f"drive period: {1e9/frequency:.0f} ns")
assert field < breakdown and log_tunnel < -20
assert max(transit, charging) * 4 * pi * frequency < 0.05
print("tests ok")
```

Printed output:

```
MgO relative permittivity (rough): 10
MgO thickness: 20 nm
channel width, length: 5, 5 um
mobility (rough): 2000 cm2/Vs
drain bias: 0.10 V; drive amplitude: 2.0 V
drive frequency: 1.0 MHz
load, contact resistance: 50, 200 ohm
gate capacitance: 0.4427 uF/cm2
current slope k: 88.54 uA/V
peak current I0: 177.1 uA
dc current: 112.7 uA
2nd harmonic amplitude: 75.16 uA
4th harmonic amplitude: 15.03 uA
dc load power: 635.5 nW
alternating load power: 148.51 nW
2nd harmonic power: 141.21 nW
mean square / I0^2, ac part: 0.094715
2nd harmonic power / (load I0^2): 0.090063
ideal fraction, formula: 95.088 %
ideal fraction, sampled waveform: 95.088 %
4th harmonic fraction: 3.804 %
6th and higher fraction: 1.108 %
2nd harmonic fraction if dc is counted: 18.01 %
residual carriers (rough): 5.0e+11 cm^-2
peak gate-induced carriers: 5.53e+12 cm^-2
Fermi energy at that density: 0.274 eV
slope asymmetry a (rough): 0.05
bias error delta: 0.025
P1/P2 from bias error: 0.563 %
P1/P2 from asymmetry: 1.388 %
gate displacement current amplitude: 1.39 uA
fraction with residual carriers: 96.036 %
fraction with quantum capacitance: 95.860 %
fraction with load resistance: 94.113 %
fraction with load + contacts: 90.308 %
fraction with slope asymmetry: 93.850 %
fraction with half-drain-bias shift: 94.539 %
fraction with capacitive feedthrough: 95.057 %
fraction with all these effects: 93.76 %
2nd harmonic power with all effects: 47.4 nW
peak insulator field: 1.00 MV/cm
breakdown field (rough): 5 MV/cm
tunnel barrier (rough): 3.0 eV
tunnel mass (rough): 0.4 electron masses
log10 of tunnelling probability: -79
thermal electrons + holes at 300 K: 1.62e+11 cm^-2
thermal electrons + holes at 400 K: 2.87e+11 cm^-2
mean drift velocity: 4.0e+05 cm/s
Fermi velocity (rough): 1.0e+08 cm/s
transit time: 1.25 ns
channel charging time at neutrality: 0.69 ns
drive period: 1000 ns
tests ok
```
